**Energy-conserving backward Euler step for two-temperature exchange**

The program tests the step x = 2Q/[g + √(g² + 2γQ)], y = (CT_l + hGx)/(C + hG), where g = hGC/(C + hG) and Q = γT_e²/2 + gT_l + w > 0. Here T_e and T_l are the old electron and lattice temperatures, x and y the new ones, γT_e and C the heat capacities, G the coupling, h the time step and w the external energy per volume. It asserts agreement with a bracketed solution of the original pair of equations in 400 random cases, and uses symbolic solutions to count the positive roots on both sides of Q = 0 for one set of parameters. Further assertions cover energy conservation, gap contraction, entropy production, the exact cooling law, the leading time error and the explicit Euler limit. For the rough cobalt parameters, a 0.1 ps step conserves energy to rounding, while two temperature-based updates drift by −3.9 % and +3.6 % of the excess energy over 3 ps. The electron temperature at 0.5 ps is 16 K too high with that step, and the error falls nearly in proportion to h. The output also sizes neglected effects, of which spin heating and incomplete electron thermalization are the most serious for cobalt.

## Program and output

```python
"""
Energy-conserving backward Euler step for the two-temperature model.
Result under test: for electron energy gamma*Te^2/2 and lattice energy C*Tl,
with exchange rate G*(Te-Tl) and external electron energy w in a step h,
    g = h*G*C/(C+h*G),   Q = gamma*Te^2/2 + g*Tl + w > 0,
    new Te = 2Q/(g+sqrt(g^2+2*gamma*Q)),
    new Tl = (C*Tl+h*G*new Te)/(C+h*G)
is the only solution with positive Te, and it conserves energy.
Units: K, ps, J/cm^3; gamma in J/(cm^3 K^2), C in J/(cm^3 K),
G in J/(cm^3 K ps). Material inputs are rough values in the cobalt regime.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def step(Te, Tl, h, gamma, C, G, w=0.0):
    g = h * G * C / (C + h * G)
    Q = gamma * Te**2 / 2 + g * Tl + w
    if Q <= 0:
        raise ValueError("more energy removed than the step can supply")
    x = 2 * Q / (g + np.sqrt(g * g + 2 * gamma * Q))
    return x, (C * Tl + h * G * x) / (C + h * G)


def energy(Te, Tl, gamma, C):
    return gamma * Te**2 / 2 + C * Tl


def bracketed_step(Te, Tl, h, gamma, C, G, w=0.0):
    """Solve the original pair with the lattice temperature as unknown."""
    def electron_temperature(y):
        return y + C * (y - Tl) / (h * G)

    def balance(y):
        x = electron_temperature(y)
        return gamma * (x * x - Te * Te) / 2 + C * (y - Tl) - w
    low = C * Tl / (C + h * G)
    high = energy(Te, Tl, gamma, C) / C + w / C
    y = brentq(balance, low, high, xtol=1e-13, rtol=1e-14)
    return electron_temperature(y), y


# Random cases: closed form, gap contraction, ordering and entropy.
rng = np.random.default_rng(4)
for _ in range(400):
    gam = 10**rng.uniform(-4, 0)
    cap = 10**rng.uniform(-1, 1)
    cpl = 10**rng.uniform(-1, 1)
    dt = cap / cpl * 10**rng.uniform(-2, 2)
    Te, Tl = rng.uniform(10, 1000, 2)
    w = gam * Te**2 / 2 * rng.uniform(-0.5, 1)
    got = step(Te, Tl, dt, gam, cap, cpl, w)
    ref = bracketed_step(Te, Tl, dt, gam, cap, cpl, w)
    assert np.allclose(got, ref, rtol=0, atol=1e-9 * (Te + Tl))
    x, y = bracketed_step(Te, Tl, dt, gam, cap, cpl)
    m = gam * (x + Te) / 2
    ratio = 1 / (1 + dt * cpl * (1 / m + 1 / cap))
    assert abs((x - y) - ratio * (Te - Tl)) < 1e-9 * (Te + Tl)
    x, y = step(Te, Tl, dt, gam, cap, cpl)
    eps = 1e-10 * (Te + Tl)
    assert min(Te, Tl) - eps <= min(x, y)
    assert max(x, y) <= max(Te, Tl) + eps
    assert (x - y) * np.sign(Te - Tl) >= -eps
    entropy_gain = gam * (x - Te) + cap * np.log(y / Tl)
    assert entropy_gain >= dt * cpl * (x - y)**2 / (x * y) - 1e-8

# Symbolic solution of the original pair on both sides of the Q=0 threshold.
xs, ys = sp.symbols("x y")
gq, cq, kq, eq, lq = sp.Rational(1, 10), 3, 2, 5, 4   # kq is h*G
threshold = -(gq * eq**2 / 2 + sp.Rational(kq * cq, kq + cq) * lq)
for w, expected in ((0, 1), (threshold + 1, 1), (threshold - 1, 0)):
    solutions = sp.solve([gq * (xs**2 - eq**2) / 2 + kq * (xs - ys) - w,
                          cq * (ys - lq) - kq * (xs - ys)], [xs, ys])
    values = [complex(sp.N(s[0])) for s in solutions]
    count = sum(abs(v.imag) < 1e-12 and v.real > 0 for v in values)
    assert len(values) == 2 and count == expected

# Rounding errors of the two algebraically equal root formulas.
tiny, Te, Tl = 1e-12, 2.0, 1.3
g, Q = 0.5, tiny * Te**2 / 2 + 0.5 * Tl
subtractive = (-g + np.sqrt(g * g + 2 * tiny * Q)) / tiny
stable = step(Te, Tl, 1.0, tiny, 1.0, 1.0)[0]
mp.mp.dps = 60
a = mp.mpf(tiny)
Qm = a * mp.mpf(Te)**2 / 2 + mp.mpf(Tl) / 2
precise = (-mp.mpf("0.5") + mp.sqrt(mp.mpf("0.25") + 2 * a * Qm)) / a
err_sub = float(abs(subtractive / precise - 1))
err_stable = float(abs(stable / precise - 1))
assert err_stable < 1e-14 and err_sub > 1e-9

# Worked example.
gamma, C, G = 7e-4, 3.4, 1.0
Te0, Tl0, h, t_end = 600.0, 300.0, 0.1, 3.0
par = (gamma, C, G)
E0 = energy(Te0, Tl0, gamma, C)
T_inf = 2 * E0 / (C + np.sqrt(C * C + 2 * gamma * E0))
T_b = T_inf + 2 * C / gamma


def elapsed(T):
    return 2 * C / (G * (T_inf + T_b)) * (
        T_inf * np.log((Te0 - T_inf) / (T - T_inf))
        + T_b * np.log((Te0 + T_b) / (T + T_b)))


def exact(t):
    T = brentq(lambda z: elapsed(z) - t, T_inf + 1e-9, Te0, xtol=1e-11)
    return T, (E0 - gamma * T * T / 2) / C


def run(dt, t):
    states = [(Te0, Tl0)]
    for _ in range(round(t / dt)):
        states.append(step(*states[-1], dt, *par))
    return np.array(states)


def rates(t, T):
    flow = G * (T[0] - T[1])
    return [-flow / (gamma * T[0]), flow / C]


times = [0.1, 0.5, 1.0, 2.0, 3.0]
ode = solve_ivp(rates, (0, 8), [Te0, Tl0], t_eval=times + [8.0],
                method="DOP853", rtol=1e-11, atol=1e-10)
for i, t in enumerate(times):
    assert np.allclose(ode.y[:, i], exact(t), rtol=0, atol=1e-6)
assert np.allclose(ode.y[:, -1], T_inf, rtol=0, atol=1e-6)
assert np.allclose(step(Te0, Tl0, 1e10, *par), T_inf, atol=1e-6)

history = run(h, t_end)
energies = energy(history[:, 0], history[:, 1], gamma, C)
max_drift = np.max(np.abs(energies - E0))
assert max_drift < 1e-11 * E0

# Energy bookkeeping with a varying external source.
state, supplied = (300.0, 300.0), 0.0
for w in rng.uniform(0, 10, 50):
    state = step(*state, h, *par, w)
    supplied += w
change = energy(*state, gamma, C) - energy(300.0, 300.0, gamma, C)
assert abs(change - supplied) < 1e-10 * supplied

# Temperature-based alternatives with new or old electron heat capacity.
drifts = {}
g = h * G * C / (C + h * G)
for kind, sign in (("new", -1), ("old", 1)):
    Te, Tl, squares = Te0, Tl0, 0.0
    for _ in range(round(t_end / h)):
        if kind == "new":
            b = g - gamma * Te
            x = (-b + np.sqrt(b * b + 4 * gamma * g * Tl)) / (2 * gamma)
        else:
            x = (gamma * Te**2 + g * Tl) / (gamma * Te + g)
        squares += (x - Te)**2
        Te, Tl = x, (C * Tl + h * G * x) / (C + h * G)
    drifts[kind] = energy(Te, Tl, gamma, C) - E0
    assert abs(drifts[kind] - sign * gamma * squares / 2) < 1e-9

# Leading time error and first-order convergence.
t_check = 0.5
Tx, Lx = exact(t_check)
gap0, gap = Te0 - Tl0, Tx - Lx
error_slope = G * gap * np.log(gap0 / gap) / (2 * gamma * Tx)
errors = {dt: run(dt, t_check)[-1, 0] - Tx
          for dt in (0.1, 0.05, 0.025, 0.001, 0.0005)}
assert abs(errors[0.0005] / (0.0005 * error_slope) - 1) < 0.01
assert abs(errors[0.001] / errors[0.0005] - 2) < 0.02
fine = run(0.001, 1.0)[:, 0]
true = np.array([exact(0.001 * n)[0] for n in range(len(fine))])
peak = np.max(gamma * (fine**2 - true**2) / 2)
peak_slope = G * gap0 / (2 * np.e)
assert abs(peak / (0.001 * peak_slope) - 1) < 0.01

# Explicit Euler on the energies, on either side of its linear limit.
h_limit = 2 / (G * (1 / (gamma * T_inf) + 1 / C))
for factor, grows in ((0.95, False), (1.05, True)):
    Te, Tl = T_inf + 0.01, T_inf
    for _ in range(20):
        q = factor * h_limit * G * (Te - Tl)
        Te, Tl = np.sqrt(Te**2 - 2 * q / gamma), Tl + q / C
    assert (abs(Te - Tl) > 0.01) == grows

# Sizes of neglected effects; all material inputs here are rough.
deposited = E0 - energy(Tl0, Tl0, gamma, C)
thickness, conductance, kappa = 10.0, 1e8, 50.0   # nm, W/(m2 K), W/(m K)
loss_rate = conductance / (thickness * 1e-9) * 1e-18   # J/(cm3 K ps)
loss = loss_rate * h * np.sum(history[1:, 1] - Tl0) / deposited
diffusivity = kappa / (gamma * 1e6 * Tl0) * 1e6       # nm2/ps
t_diff = thickness**2 / (np.pi**2 * diffusivity)
kB_eV = const.k / const.e
width = 0.5   # eV from the Fermi level where the density of states doubles
kT = kB_eV * Te0
flat = quad(lambda z: z / (np.exp(z) + 1), 0, 60)[0]
curved = quad(lambda z: z**3 / (np.exp(z) + 1), 0, 60)[0]
dos_effect = curved / flat * (kT / width)**2
assert abs(dos_effect / (7 * np.pi**2 / 10 * (kT / width)**2) - 1) < 1e-8
debye_T = 445.0


def debye_capacity(T):
    f = quad(lambda z: z**4 * np.exp(z) / np.expm1(z)**2, 0, debye_T / T)[0]
    return 3 * (T / debye_T)**3 * f


lattice_effect = debye_capacity(T_inf) / debye_capacity(Tl0) - 1
curie, atoms = 1390.0, 9e22   # K, atoms/cm3


def spin_energy(T):   # spin-1/2 mean-field energy, J/cm3
    order = brentq(lambda s: s - np.tanh(curie * s / T), 0.1, 1.0)
    return -atoms * const.k * curie * order**2 / 2


spin_effect = (spin_energy(Te0) - spin_energy(Tl0)) / deposited
life_1eV = 5.0   # fs, electron lifetime at 1 eV, scaled as a Fermi liquid
t_thermal = life_1eV * 1e-3 / (np.pi * kT)**2
t_exchange = gamma * Te0 / G

print(f"gamma = {gamma:.1e} J/(cm3 K2), C = {C:.1f} J/(cm3 K)")
print(f"G = {G:.1f} J/(cm3 K ps), step h = {h:.1f} ps")
print(f"initial Te = {Te0:.0f} K, Tl = {Tl0:.0f} K")
print(f"total energy E0 = {E0:.3f} J/cm3")
print(f"excess over both at 300 K = {deposited:.3f} J/cm3")
x, y = history[1]
Q = gamma * Te0**2 / 2 + g * Tl0
root = np.sqrt(g * g + 2 * gamma * Q)
print(f"first step: g = {g:.7f} J/(cm3 K), Q = {Q:.5f} J/cm3")
print(f"first step: square root = {root:.7f} J/(cm3 K)")
print(f"first step: positive root Te = {x:.4f} K, Tl = {y:.4f} K")
print(f"first step: rejected root = {-(g + root) / gamma:.3f} K")
print(f"first step: new total energy = {energies[1]:.3f} J/cm3")
print(f"first step: gap ratio = {(x - y) / gap0:.5f}")
print(f"equilibrium temperature = {T_inf:.4f} K")
print("t (ps): step Te, Tl (K); exact Te, Tl (K)")
for t in times:
    s, r = history[round(t / h)], exact(t)
    print(f"{t:.1f}: {s[0]:.3f}, {s[1]:.3f}; {r[0]:.3f}, {r[1]:.3f}")
print(f"largest energy drift in 3 ps = {max_drift:.1e} J/cm3")
for kind in ("new", "old"):
    print(f"drift, {kind} capacity = {drifts[kind]:.3f} J/cm3"
          f" = {100 * drifts[kind] / deposited:.2f} % of excess")
print("Te error at 0.5 ps: h (ps), actual (K), leading formula (K)")
for dt in (0.1, 0.05, 0.025, 0.0005):
    print(f"{dt:.4f}, {errors[dt]:.4f}, {dt * error_slope:.4f}")
print(f"peak energy error, h=0.001 ps: actual {peak:.5f},"
      f" formula {0.001 * peak_slope:.5f} J/cm3")
print(f"explicit Euler limit near equilibrium = {h_limit:.4f} ps")
print(f"root test: gamma = {tiny:.0e}, C = G = h = 1 (scaled units)")
print(f"root test: old Te = 2.0, old Tl = {1.3:.1f} (scaled units)")
print(f"relative root error: subtractive {err_sub:.1e},"
      f" stable {err_stable:.1e}")
print(f"rough film: {thickness:.0f} nm, interface {conductance:.0e} W/(m2 K)")
print(f"interface loss in 3 ps = {100 * loss:.2f} % of excess")
print(f"rough electron conductivity = {kappa:.0f} W/(m K)")
print(f"diffusion time across film = {t_diff:.3f} ps")
print(f"rough density-of-states scale = {width:.1f} eV")
print(f"extra electron heat at 600 K = {100 * dos_effect:.1f} %")
print(f"rough Debye temperature = {debye_T:.0f} K")
print(f"lattice capacity change to equilibrium = {100*lattice_effect:.2f} %")
print(f"rough Curie temperature = {curie:.0f} K, atoms = {atoms:.0e} /cm3")
print(f"mean-field spin heat, 300-600 K = {100 * spin_effect:.0f} % of excess")
print(f"rough electron lifetime at 1 eV = {life_1eV:.0f} fs")
print(f"Fermi-level electron lifetime at 600 K = {t_thermal:.2f} ps")
print(f"initial exchange time gamma*Te/G = {t_exchange:.2f} ps")
print("success")
```

Output:

```
gamma = 7.0e-04 J/(cm3 K2), C = 3.4 J/(cm3 K)
G = 1.0 J/(cm3 K ps), step h = 0.1 ps
initial Te = 600 K, Tl = 300 K
total energy E0 = 1146.000 J/cm3
excess over both at 300 K = 94.500 J/cm3
first step: g = 0.0971429 J/(cm3 K), Q = 155.14286 J/cm3
first step: square root = 0.4760638 J/(cm3 K)
first step: positive root Te = 541.3156 K, Tl = 306.8947 K
first step: rejected root = -818.867 K
first step: new total energy = 1146.000 J/cm3
first step: gap ratio = 0.78140
equilibrium temperature = 326.1112 K
t (ps): step Te, Tl (K); exact Te, Tl (K)
0.1: 541.316, 306.895; 533.976, 307.707
0.5: 392.947, 321.164; 376.904, 322.435
1.0: 337.393, 325.341; 331.719, 325.731
2.0: 326.362, 326.094; 326.164, 326.108
3.0: 326.117, 326.111; 326.112, 326.111
largest energy drift in 3 ps = 6.8e-13 J/cm3
drift, new capacity = -3.685 J/cm3 = -3.90 % of excess
drift, old capacity = 3.372 J/cm3 = 3.57 % of excess
Te error at 0.5 ps: h (ps), actual (K), leading formula (K)
0.1000, 16.0429, 17.6119
0.0500, 8.3960, 8.8059
0.0250, 4.2982, 4.4030
0.0005, 0.0880, 0.0881
peak energy error, h=0.001 ps: actual 0.05511, formula 0.05518 J/cm3
explicit Euler limit near equilibrium = 0.4278 ps
root test: gamma = 1e-12, C = G = h = 1 (scaled units)
root test: old Te = 2.0, old Tl = 1.3 (scaled units)
relative root error: subtractive 3.1e-05, stable 1.2e-16
rough film: 10 nm, interface 1e+08 W/(m2 K)
interface loss in 3 ps = 0.76 % of excess
rough electron conductivity = 50 W/(m K)
diffusion time across film = 0.043 ps
rough density-of-states scale = 0.5 eV
extra electron heat at 600 K = 7.4 %
rough Debye temperature = 445 K
lattice capacity change to equilibrium = 1.63 %
rough Curie temperature = 1390 K, atoms = 9e+22 /cm3
mean-field spin heat, 300-600 K = 38 % of excess
rough electron lifetime at 1 eV = 5 fs
Fermi-level electron lifetime at 600 K = 0.19 ps
initial exchange time gamma*Te/G = 0.42 ps
success
```
